\section{How the on-current of a quasi-ballistic pFET responds to mobility}

A strain step that raises the hole mobility of a pFET also raises its on-current, usually by a different fraction. The ratio of the two fractions contains the ballisticity of the device, provided that the effect of strain on the injection velocity is counted. This tutorial derives the ratio, inverts it for the ballisticity, and applies the inversion to a model of a uniaxially strained silicon pFET.

\subsection{Premises and conventions}

The coordinate $x$ runs from source to drain, and $x=0$ is the virtual source, the top of the energy barrier that holes cross on their way into the channel. Holes carry the charge $+q$, and $I$ is the magnitude of the drain current. The derivation uses these premises:

\begin{enumerate}
\item The device is in saturation, and no hole injected by the drain reaches the virtual source.
\item The hole sheet density $p$ at the virtual source is set by the gate. It is held fixed while the mobility changes, as are the width $W$ and the temperature $T$. Voltages are those at the intrinsic terminals, so series resistance does not enter.
\item At the virtual source and in the layer behind it, the forward and backward fluxes have the same mean speed $v_{\rm inj}$ along $x$.
\item Within a critical layer $0<x<l$, a fraction $dx/\lambda$ of each directed flux is reversed in a length $dx$. The field in this layer is left out of the flux balance. A hole that passes $x=l$ does not return.
\item The hole gas is nondegenerate, and the low-field mobility $\mu$ belongs to the same inversion layer at the same $p$.
\end{enumerate}

The average velocity $v$ at the virtual source is defined by
\begin{equation}
I = W q p\, v .
\label{eq:current}
\end{equation}
Since $W$ and $p$ are fixed, $dI/I = dv/v$.

\subsection{Step 1: backscattering in the critical layer}

Let $F_+$ and $F_-$ be the magnitudes of the forward and backward hole fluxes per unit width. Scattering removes holes from each flux and adds them to the other. Because $F_-$ travels toward smaller $x$, the two balances read
\begin{equation}
\frac{dF_+}{dx} = -\frac{F_+-F_-}{\lambda},
\qquad
\frac{dF_-}{dx} = -\frac{F_+-F_-}{\lambda}.
\label{eq:flux}
\end{equation}
Their difference shows that the net flux $J=F_+-F_-$ does not depend on $x$. Premise 4 gives the boundary condition $F_-(l)=0$. Integration from $x$ to $l$ then yields
\begin{equation}
F_-(x)=J\,\frac{l-x}{\lambda},
\qquad
F_+(x)=J\left(1+\frac{l-x}{\lambda}\right).
\label{eq:fluxsol}
\end{equation}
The backscattering coefficient is the ratio of the two fluxes at the virtual source:
\begin{equation}
r=\frac{F_-(0)}{F_+(0)}=\frac{l}{l+\lambda}.
\label{eq:r}
\end{equation}

\subsection{Step 2: velocity at the virtual source}

Both fluxes contribute to the density, whereas the current contains their difference. With the common speed of premise 3,
\begin{equation}
p=\frac{F_+(0)+F_-(0)}{v_{\rm inj}},
\qquad
v=\frac{F_+(0)-F_-(0)}{p}=v_{\rm inj}\,\frac{1-r}{1+r}.
\label{eq:v}
\end{equation}
Insertion of (\ref{eq:r}) gives
\begin{equation}
v=B\,v_{\rm inj},
\qquad
B=\frac{\lambda}{\lambda+2l}.
\label{eq:B}
\end{equation}
The factor 2 arises because reflected holes reduce the net flux and also occupy part of the fixed density. The ballisticity $B$ tends to 1 for $l\ll\lambda$ and to 0 for $l\gg\lambda$.

\subsection{Step 3: mean free path and mobility}

The flux balances (\ref{eq:flux}) also describe diffusion in a long region without field. There the local density is $n=(F_++F_-)/v_{\rm inj}$. The sum of the two balances gives
\begin{equation}
\frac{dn}{dx}=-\frac{2J}{\lambda v_{\rm inj}},
\qquad\mbox{so}\qquad
J=-\frac{\lambda v_{\rm inj}}{2}\,\frac{dn}{dx}.
\label{eq:diff}
\end{equation}
Comparison with Fick's law $J=-D\,dn/dx$ identifies $D=\lambda v_{\rm inj}/2$. For a nondegenerate gas the Einstein relation is $D=\mu k_BT/q$, and therefore
\begin{equation}
\lambda=\frac{2k_BT}{q}\,\frac{\mu}{v_{\rm inj}}.
\label{eq:lambda}
\end{equation}
At fixed temperature,
\begin{equation}
\frac{d\lambda}{\lambda}=\frac{d\mu}{\mu}-\frac{dv_{\rm inj}}{v_{\rm inj}}.
\label{eq:dlambda}
\end{equation}
A mobility gain that comes with a higher injection velocity thus lengthens the mean free path by a smaller fraction than the same gain at fixed injection velocity.

\subsection{Step 4: what the exponents mean}

Let the process change under study move $v_{\rm inj}$ and $l$ along with the mobility according to
\begin{equation}
v_{\rm inj}\propto\mu^{\alpha},
\qquad
l\propto\mu^{-\beta}.
\label{eq:powers}
\end{equation}
These exponents describe a particular way of changing the mobility. Equation (\ref{eq:dlambda}) then gives $\lambda\propto\mu^{1-\alpha}$.

A simple band model supplies $\alpha$. Take a parabolic band with transport mass $m$ along the channel and a scattering time $\tau$ independent of energy, so that $\mu=q\tau/m$. The mean forward speed of a Maxwellian distribution is
\begin{equation}
v_{\rm inj}=
\frac{\int_0^\infty u\,e^{-mu^2/(2k_BT)}\,du}
{\int_0^\infty e^{-mu^2/(2k_BT)}\,du}
=\sqrt{\frac{2k_BT}{\pi m}} .
\label{eq:vinj}
\end{equation}
If strain lowers $m$ and leaves $\tau$ unchanged, then $\mu\propto m^{-1}$ and $v_{\rm inj}\propto m^{-1/2}$, hence $\alpha=1/2$. If $\tau$ alone changes, $v_{\rm inj}$ stays fixed and $\alpha=0$. When both change, let $\phi=-(dm/m)/(d\mu/\mu)$ be the share of the mobility change due to the mass. Then $\alpha=\phi/2$.

The exponent $\beta$ describes how the critical layer responds through the potential profile. It is a parameter of the model, taken here as nonnegative. A layer of fixed length has $\beta=0$.

\subsection{Step 5: the sensitivity}

The logarithm of (\ref{eq:B}) separates injection from backscattering:
\begin{equation}
\frac{dv}{v}=\frac{dv_{\rm inj}}{v_{\rm inj}}+\frac{dB}{B}.
\label{eq:split}
\end{equation}
To differentiate $B$, write $B=1/(1+2l/\lambda)$. Then
\begin{equation}
\frac{dB}{B}
=-\frac{2l/\lambda}{1+2l/\lambda}
\left(\frac{dl}{l}-\frac{d\lambda}{\lambda}\right)
=(1-B)\left(\frac{d\lambda}{\lambda}-\frac{dl}{l}\right),
\label{eq:dB}
\end{equation}
because $1-B=2l/(\lambda+2l)$. The power laws supply $d\lambda/\lambda=(1-\alpha)\,d\mu/\mu$ and $dl/l=-\beta\,d\mu/\mu$. The result is
\begin{equation}
\frac{dI}{I}=\frac{dv}{v}=S\,\frac{d\mu}{\mu},
\qquad
S=\alpha+(1-B)(1-\alpha+\beta).
\label{eq:S}
\end{equation}
The first term of $S$ is faster injection. The second is weaker backscattering, and it carries the factor $1-B$. Regrouping gives
\begin{equation}
S=B\,\alpha+(1-B)(1+\beta),
\label{eq:mean}
\end{equation}
a weighted mean of the ballistic value $\alpha$ and the value $1+\beta$ reached for $B\to0$. With $\alpha=1/2$, a device at the ballistic limit still gains half the fractional mobility increase, through its lower transport mass.

If the scattering time alone changes and the critical layer keeps its length, then $\alpha=\beta=0$ and
\begin{equation}
\frac{dI}{I}=(1-B)\,\frac{d\mu}{\mu}.
\label{eq:tau}
\end{equation}

\subsection{Step 6: extracting the ballisticity}

Suppose that $S$ has been obtained from small changes in current and mobility at equal $p$. For $1+\beta>\alpha$, equation (\ref{eq:mean}) can be solved for $B$:
\begin{equation}
B=\frac{1+\beta-S}{K},
\qquad
K=1-\alpha+\beta .
\label{eq:extract}
\end{equation}
The condition $0\le B\le1$ requires $\alpha\le S\le1+\beta$. A reading outside this interval contradicts the premises or the chosen exponents.

Applying (\ref{eq:tau}) to a strain experiment would instead give the apparent value $B_0=1-S$. With (\ref{eq:mean}), its error is
\begin{equation}
B-B_0=\alpha B+\beta(1-B).
\label{eq:bias}
\end{equation}
For nonnegative exponents the right-hand side is never negative. The apparent value therefore cannot exceed $B$.

Differentiation of (\ref{eq:extract}) shows how errors in the inputs propagate to first order:
\begin{equation}
\delta B=\frac{B\,\delta\alpha+(1-B)\,\delta\beta-\delta S}{K}.
\label{eq:error}
\end{equation}
The weight of $\delta\alpha$ grows with $B$, while that of $\delta\beta$ falls.

\subsection{Step 7: finite changes}

For a finite step, let $\rho=\mu'/\mu$ and $g=I'/I$, where primes mark the state after the step, and let the exponents stay constant between the two states. The ratio $2l/\lambda=(1-B)/B$ is multiplied by $\rho^{-K}$, and $v_{\rm inj}$ by $\rho^\alpha$. Hence
\begin{equation}
g=\frac{\rho^{\alpha}}{B+(1-B)\rho^{-K}},
\qquad
B=\frac{\rho^{\alpha}/g-\rho^{-K}}{1-\rho^{-K}},
\label{eq:finite}
\end{equation}
where $B$ is the ballisticity before the step and the second form requires $\rho\ne1$. This form removes the linearization from the extraction.

\subsection{Illustration: a uniaxially strained silicon pFET}

Consider a model pFET at 300 K in which added uniaxial strain lowers the transport mass at fixed scattering time, so $\alpha=1/2$. The critical-layer exponent is assumed to be $\beta=$ 0.4. At equal hole density, the model readings are a mobility increase of 4\% and an on-current increase of 3.4\%.

The measured sensitivity is their ratio, $S=$ 0.85. With $K=$ 0.90, equation (\ref{eq:extract}) gives
\begin{equation}
B=\frac{1+\beta-S}{K}=0.611.
\end{equation}
The finite-step formula (\ref{eq:finite}) gives $B=$ 0.604, which differs from the linear result by 1.1\%. The linear value is used below.

Of the current increase, faster injection supplies $\alpha\,d\mu/\mu=$ 2.0\%, and weaker backscattering supplies 1.4\%. An equal mobility increase obtained through the scattering time alone, with $l$ fixed, would raise the current by 1.56\%, less than half the gain from strain.

Reading the strain data with (\ref{eq:tau}) would give $B_0=$ 0.15, too low by 0.461. To compare this error with the input uncertainties, assume uncertainties of 0.05 in $\alpha$, 0.1 in $\beta$ and 0.2 percentage points in the current increase, with the mobility increase taken as known. The last one corresponds to $\delta S=$ 0.050. If all three errors act in the same direction, (\ref{eq:error}) gives $|\delta B|=$ 0.133, which is smaller than the error made by using (\ref{eq:tau}).

Lengths follow once the mobility and mass before the step are specified. Assume $\mu=$ 200 cm$^2$/(V\,s) and a transport mass of 0.2 free-electron masses. Equation (\ref{eq:vinj}) gives $v_{\rm inj}=$ 120 km/s, and (\ref{eq:lambda}) gives $\lambda=$ 8.60 nm. From (\ref{eq:B}), the critical layer has the length
\begin{equation}
l=\frac{\lambda}{2}\,\frac{1-B}{B}=2.73\ \mathrm{nm},
\end{equation}
and the average velocity at the virtual source is $v=$ 73.5 km/s.